# The generalized arcsine law of ageing in Bouchaud's trap model: a program that tests the result

```python
"""
Ageing in the trap model with exponentially distributed trap depths.

Result under test: for x = T/Tg < 1 the probability of no jump between
the waiting time tw and tw + t tends, for large tw at fixed theta = t/tw, to
  H_x(theta) = sin(pi x)/pi * integral_theta^inf dw / (w^x (1 + w)).

Symbols: depth E has density exp(-E/E0)/E0 with E0 = k Tg; the mean time in
a trap is tau0 exp(E/kT); each jump leads to a freshly drawn trap.
Internally time is in units of tau0, depth in units of kT.
Example: hole in the valence-band tail of a-Si:H, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import betainc, gamma, i0e

rng = np.random.default_rng(12345)


def arcsine_law(x, theta):
    return betainc(x, 1 - x, 1 / (1 + theta))


def finite_age_correction(x, theta, tw):
    """Leading deviation of the no-jump probability from the limit law."""
    a = np.pi * x / np.sin(np.pi * x)
    integral = quad(lambda y: (1 + theta - y) ** (-x - 1), 0, 1,
                    weight="alg", wvar=(2 * x - 1, 0))[0]
    front = x * gamma(1 + x) / ((1 - x) * a**2 * gamma(2 * x))
    return front * tw ** (x - 1) * (theta ** (-x) - x * integral)


def make_traps(x, deepest, nodes=8, keep_tail=True):
    """Gauss-Legendre set of traps: depths/kT, escape rates, weights.
    With keep_tail the traps beyond 'deepest' are lumped into one."""
    edges = np.linspace(0, deepest, int(np.ceil(deepest)) + 1)
    g, gw = np.polynomial.legendre.leggauss(nodes)
    half = np.diff(edges)[:, None] / 2
    depth = ((edges[:-1, None] + half) + half * g).ravel()
    weight = (half * gw).ravel() * x * np.exp(-x * depth)
    rate = np.exp(-depth)
    if keep_tail:
        weight = np.append(weight, np.exp(-x * deepest))
        rate = np.append(rate, x / (1 + x) * np.exp(-deepest))
        depth = np.append(depth, deepest + 1 / x)
    else:
        weight = weight / weight.sum()
    return depth, rate, weight


def occupations(rate, weight, tw, points=24):
    """exp(tw G) applied to the initial state, G = rate matrix of the
    master equation, by a contour integral over its resolvent."""
    g_matrix = np.outer(weight, rate) - np.diag(rate)
    identity = np.eye(len(rate))
    total = np.zeros(len(rate), dtype=complex)
    for ang in (2 * np.arange(points) + 1) * np.pi / points - np.pi:
        c = 0.6407 * ang
        z = points / tw * (0.5017 * ang / np.tan(c) - 0.6122 + 0.2645j * ang)
        dz = points / tw * (0.5017 / np.tan(c)
                            - 0.5017 * c / np.sin(c) ** 2 + 0.2645j)
        total += np.exp(z * tw) * dz * np.linalg.solve(
            z * identity - g_matrix, weight.astype(complex))
    result = (total / (1j * points)).real
    assert abs(result.sum() - 1) < 1e-6      # probability is conserved
    return result


def no_jump_master(x, tw, times, nodes=8, points=24):
    _, rate, weight = make_traps(x, np.log(tw) + 16, nodes)
    occ = occupations(rate, weight, tw, points)
    return np.array([occ @ np.exp(-rate * t) for t in times])


def uniform_from_key(key):
    """Fixed pseudo-random number in (0,1) belonging to a site key."""
    h = key + np.uint64(0x9E3779B97F4A7C15)
    h = (h ^ (h >> np.uint64(30))) * np.uint64(0xBF58476D1CE4E5B9)
    h = (h ^ (h >> np.uint64(27))) * np.uint64(0x94D049BB133111EB)
    h = h ^ (h >> np.uint64(31))
    return ((h >> np.uint64(11)).astype(float) + 0.5) * 2.0**-53


def simulate(x, tw, walkers, lattice):
    """Direct jumps; returns time from tw to next jump and traps entered.
    lattice=True: cubic lattice whose site depths stay fixed."""
    p = [0xD1342543DE82EF95, 0xA24BAED4963EE407, 0x9FB21C651E98DF25]
    steps = np.array(p + [2**64 - q for q in p], dtype=np.uint64)
    key = rng.integers(0, 2**63 - 1, walkers).astype(np.uint64)
    clock = np.zeros(walkers)
    entered = np.zeros(walkers)
    active = np.arange(walkers)
    while active.size:
        depth = -np.log(uniform_from_key(key[active])) / x
        clock[active] += np.exp(depth) * rng.exponential(size=active.size)
        entered[active] += 1
        active = active[clock[active] <= tw]
        if lattice:
            key[active] += steps[rng.integers(0, 6, active.size)]
        else:
            key[active] = rng.integers(0, 2**63 - 1,
                                       active.size).astype(np.uint64)
    return clock - tw, entered


# ---------------- example parameters (rough, a-Si:H valence-band tail) -----
temperature = 300.0      # K
tail_width = 0.050       # eV
tau0 = 1e-12             # s
wait = 1e-6              # s
tail_end = 0.70          # eV, deepest tail state
tail_states = 1e20       # cm^-3
defects = 1e16           # cm^-3
holes = 1e14             # cm^-3
decay_length = 0.5       # nm, of the localized wave function
k_ev = const.k / const.e
kt = k_ev * temperature
x = kt / tail_width
tw = wait / tau0
thetas = np.array([0.01, 0.1, 1.0, 10.0])

# ---------------- ingredients of the derivation ----------------------------
_, rate, weight = make_traps(x, 40.0)
a_const = np.pi * x / np.sin(np.pi * x)
t_test, s_test = 1e3, 1e-4
survival = weight @ np.exp(-rate * t_test)
survival_law = gamma(1 + x) * t_test ** (-x)
assert abs(survival / survival_law - 1) < 1e-6
s_surv = weight @ (s_test / (rate + s_test))
s_surv_law = a_const * s_test**x - x * s_test / (1 - x)
assert abs(s_surv - s_surv_law) < 2 * s_test**2

# ---------------- forms and limits of the law ------------------------------
for xx in (0.3, x, 0.8):
    for th in thetas:
        direct = quad(lambda v: np.exp(-xx * v) / (1 + np.exp(-v)),
                      np.log(th), np.inf, epsabs=1e-11, limit=200)[0]
        direct *= np.sin(np.pi * xx) / np.pi
        assert abs(direct - arcsine_law(xx, th)) < 1e-7
    sn = np.sin(np.pi * xx) / np.pi
    short = sn / (1 - xx) * 1e-4 ** (1 - xx)
    late = sn / xx * 1e4 ** (-xx)
    assert abs((1 - arcsine_law(xx, 1e-4)) / short - 1) < 1e-3
    assert abs(arcsine_law(xx, 1e4) / late - 1) < 1e-3
assert np.allclose(arcsine_law(0.5, thetas),
                   2 / np.pi * np.arcsin(1 / np.sqrt(1 + thetas)))

# ---------------- law and its correction against the master equation -------
for xx, age in ((0.3, 1e6), (x, tw), (0.8, 1e10)):
    ths = np.array([0.1, 1.0, 10.0])
    gap = no_jump_master(xx, age, ths * age) - arcsine_law(xx, ths)
    pred = np.array([finite_age_correction(xx, th, age) for th in ths])
    assert np.all(np.abs(gap - pred) < 0.05 * np.abs(pred)), (xx, gap, pred)

limit_law = arcsine_law(x, thetas)
master = no_jump_master(x, tw, thetas * tw)
finer = no_jump_master(x, tw, thetas * tw, nodes=12, points=30)
mesh_shift = np.max(np.abs(finer - master))
assert mesh_shift < 1e-6

# ---------------- direct simulation ----------------------------------------
walkers = 20000
residual, entered = simulate(x, tw, walkers, lattice=False)
mc = np.array([(residual > th * tw).mean() for th in thetas])
mc_err = np.sqrt(master * (1 - master) / walkers)
assert np.all(np.abs(mc - master) < 4.5 * mc_err)
visited = tw**x / (a_const * gamma(1 + x))
visited_err = entered.std() / np.sqrt(walkers)
assert abs(entered.mean() - visited) < 4.5 * visited_err + 0.003 * visited

# ---------------- collapse, and sinking into deeper traps ------------------
ages = np.array([1e3, 1e4, 1e5, 1e6])
collapse, fixed_t, mean_depth = [], [], []
for age in ages:
    dep, rate, weight = make_traps(x, np.log(age) + 16)
    occ = occupations(rate, weight, age)
    collapse.append(occ @ np.exp(-rate * age))
    fixed_t.append(occ @ np.exp(-rate * 1e4))
    mean_depth.append(kt * (occ @ dep))
assert np.all(np.diff(np.abs(np.array(collapse) - arcsine_law(x, 1))) < 0)
assert np.all(np.diff(fixed_t) > 0.05)
sinking = mean_depth[-1] - mean_depth[-2]
assert abs(sinking / (kt * np.log(10)) - 1) < 0.02

# ---------------- ageing ends above Tg and with a deepest trap -------------
warm = no_jump_master(2.0, 1e4, [10.0])[0]
warm_stationary = (1 - np.exp(-10.0)) / 10.0
assert abs(warm - warm_stationary) < 1e-3
_, rate, weight = make_traps(x, 0.30 / kt, keep_tail=False)
boltzmann = weight / rate / np.sum(weight / rate)
old = occupations(rate, weight, 1e8)
assert abs((old - boltzmann) @ np.exp(-rate * 1e4)) < 1e-6

# ---------------- size of the neglected effects ----------------------------
_, rate, weight = make_traps(x, tail_end / kt, keep_tail=False)
cut = occupations(rate, weight, tw) @ np.exp(-rate * tw)
cut_shift = cut - master[2]
tau_max = tau0 * np.exp(tail_end / kt)

returns = 1 - 1 / quad(lambda s: i0e(s / 3) ** 3, 0, np.inf, limit=300)[0]
lattice_law = arcsine_law(x, 1 / (1 - returns))
lat_residual, _ = simulate(x, tw, walkers, lattice=True)
lattice_mc = (lat_residual > tw).mean()
lattice_err = np.sqrt(lattice_mc * (1 - lattice_mc) / walkers)
assert abs(lattice_mc - lattice_law) < 0.02
assert master[2] - lattice_mc > 5 * lattice_err

defect_visits = visited * defects / tail_states
filling = visited * holes / tail_states
free_fraction = visited / tw           # one tau0 in the band per jump
level = np.linspace(0, 0.3, 30001)     # eV, depth of the target state
density = tail_states * 1e-21 * np.exp(-level / tail_width)   # nm^-3
distance = (4 * np.pi * density / 3) ** (-1 / 3)              # nm
tunnel_ratio = np.exp(np.max(level / kt - 2 * distance / decay_length))
hot = arcsine_law(k_ev * (temperature + 10) / tail_width, 1.0)
theta_half = brentq(lambda th: arcsine_law(x, th) - 0.5, 1e-6, 1e6)

# ---------------- output ---------------------------------------------------
print(f"temperature {temperature:.0f} K, kT = {kt*1e3:.3f} meV")
print(f"tail width {tail_width*1e3:.0f} meV, Tg = {tail_width/k_ev:.1f} K")
print(f"x = T/Tg = {x:.4f}")
print(f"tau0 = {tau0*1e12:.0f} ps, waiting time = {wait*1e6:.0f} us")
print(f"S(1000 tau0): sum {survival:.6f}, law {survival_law:.6f}")
print(f"s*S^(s), s*tau0=1e-4: sum {s_surv:.7f}, law {s_surv_law:.7f}")
print(f"A = pi x/sin(pi x) = {a_const:.4f}")
print("no-jump probability at waiting time 1 us:")
print("  t/tw   limit law  master eq.  simulation  std.error")
for row in zip(thetas, limit_law, master, mc, mc_err):
    print("  %5.2f  %.5f    %.5f     %.4f      %.4f" % row)
print(f"finite-age shift at t=tw: {master[2]-limit_law[2]:.3e}")
print(f"  predicted shift: {finite_age_correction(x, 1.0, tw):.3e}")
print(f"mesh and contour refinement shift: {mesh_shift:.1e}")
print(f"half-life of no-jump state: {theta_half:.4f} tw")
print(f"  = {theta_half*wait*1e6:.4f} us at this waiting time")
print(f"traps entered by tw: law {visited:.1f}")
print(f"  simulation {entered.mean():.1f} +- {visited_err:.1f}")
print("  tw(ns)  P(t=tw)   P(t=10 ns)  mean depth(eV)")
for row in zip(ages * tau0 * 1e9, collapse, fixed_t, mean_depth):
    print("  %6.0f  %.5f   %.5f     %.4f" % row)
print(f"sinking in last decade {sinking*1e3:.2f} meV")
print(f"  kT ln 10 = {kt*np.log(10)*1e3:.2f} meV")
print(f"x=2, t=10 tau0: master {warm:.5f}, steady {warm_stationary:.5f}")
print("neglected effects at tw = t = 1 us:")
print(f"  tail end {tail_end:.2f} eV: longest trap time {tau_max:.3f} s")
print(f"    shift of no-jump probability {cut_shift:.2e}")
print(f"  cubic-lattice return probability {returns:.4f}")
print(f"    no-jump law with returns {lattice_law:.4f}")
print(f"    lattice simulation {lattice_mc:.4f} +- {lattice_err:.4f}")
print(f"  tail states {tail_states:.0e}, defects {defects:.0e} cm^-3")
print(f"    mean defect captures by tw {defect_visits:.4f}")
print(f"  holes {holes:.0e} cm^-3: deep-trap filling {filling:.2e}")
print(f"  time free in band / tw (1 ps per jump) {free_fraction:.2e}")
print(f"  decay length {decay_length:.1f} nm: tunnel/thermal rate at mean spacing (close pairs far higher)"
      f" {tunnel_ratio:.2e}")
print(f"  no-jump limit law at 310 K, t=tw: {hot:.5f}")
print("ALL CHECKS PASSED")
```

It prints:

```
temperature 300 K, kT = 25.852 meV
tail width 50 meV, Tg = 580.2 K
x = T/Tg = 0.5170
tau0 = 1 ps, waiting time = 1 us
S(1000 tau0): sum 0.024932, law 0.024932
s*S^(s), s*tau0=1e-4: sum 0.0137968, law 0.0137968
A = pi x/sin(pi x) = 1.6267
no-jump probability at waiting time 1 us:
  t/tw   limit law  master eq.  simulation  std.error
   0.01  0.92904    0.92952     0.9290      0.0018
   0.10  0.79021    0.79066     0.7909      0.0029
   1.00  0.48013    0.48046     0.4858      0.0035
  10.00  0.18091    0.18105     0.1842      0.0027
finite-age shift at t=tw: 3.270e-04
  predicted shift: 3.268e-04
mesh and contour refinement shift: 1.2e-14
half-life of no-jump state: 0.8825 tw
  = 0.8825 us at this waiting time
traps entered by tw: law 877.1
  simulation 870.9 +- 4.5
  tw(ns)  P(t=tw)   P(t=10 ns)  mean depth(eV)
       1  0.48942   0.18473     0.1929
      10  0.48316   0.48316     0.2502
     100  0.48113   0.79159     0.3088
    1000  0.48046   0.92952     0.3679
sinking in last decade 59.16 meV
  kT ln 10 = 59.53 meV
x=2, t=10 tau0: master 0.09991, steady 0.10000
neglected effects at tw = t = 1 us:
  tail end 0.70 eV: longest trap time 0.575 s
    shift of no-jump probability -4.43e-04
  cubic-lattice return probability 0.3405
    no-jump law with returns 0.4147
    lattice simulation 0.4174 +- 0.0035
  tail states 1e+20, defects 1e+16 cm^-3
    mean defect captures by tw 0.0877
  holes 1e+14 cm^-3: deep-trap filling 8.77e-04
  time free in band / tw (1 ps per jump) 8.77e-04
  decay length 0.5 nm: tunnel/thermal rate at mean spacing (close pairs far higher) 4.86e-03
  no-jump limit law at 310 K, t=tw: 0.46006
ALL CHECKS PASSED
```
